\section*{Office hours: where the hologram sideband must sit}

\textbf{Lecturer:} One diffracted order of an overlay target forms a coherent dark-field image $U$ on a camera, and a plane reference wave is added to it. I claim that the object autocorrelation and the hologram sideband are separated if the carrier frequency satisfies
\begin{equation}
f_c\ \ge\ \frac{3\,\mathrm{NA}}{\lambda},
\label{carrier}
\end{equation}
and that at equality the pixel pitch along the carrier must satisfy
\begin{equation}
p\ \le\ \frac{\lambda}{8\,\mathrm{NA}}.
\label{pixel}
\end{equation}

\textbf{Student:} In which coordinates? A camera sees a magnified image.

\textbf{Lecturer:} In object space: camera coordinates divided by the magnification $M$. Frequencies are in cycles per length, $\lambda$ is the vacuum wavelength, and $\mathrm{NA}$ is the object-side aperture. The image is a scalar field whose spectrum
\begin{equation}
\hat U(\mathbf f)=\int U(\mathbf r)\,e^{-i2\pi\mathbf f\cdot\mathbf r}\,d^2r
\end{equation}
fills the disc $|\mathbf f|\le B$, with $B=\mathrm{NA}/\lambda$, centred on the optical axis. The reference is $R\,e^{-i2\pi f_c x}$ with real $R>0$, so $x$ runs along the carrier. The recorded intensity is
\begin{equation}
I=|U|^2+R^2+R\,U e^{i2\pi f_c x}+R\,U^* e^{-i2\pi f_c x}.
\label{hologram}
\end{equation}
The third term is the sideband that we want, and the fourth is its conjugate.

\subsection*{First derivation: discs in the frequency plane}

\textbf{Student:} Then where does the 3 come from? The pupil has radius $B$, so why is a carrier of $2B$ not enough?

\textbf{Lecturer:} Because $|U|^2$ is wider than $U$. By the convolution theorem its spectrum is the autocorrelation
\begin{equation}
A(\mathbf s)=\int \hat U(\mathbf f+\mathbf s)\,\hat U^*(\mathbf f)\,d^2f .
\end{equation}
The integrand vanishes unless $|\mathbf f|\le B$ and $|\mathbf f+\mathbf s|\le B$. The triangle inequality then gives $|\mathbf s|\le 2B$, so $A$ lives in a disc of radius $2B$ about the origin. The constant $R^2$ sits at the origin, inside that disc.

The sideband has the spectrum $R\,\hat U(\mathbf s-\mathbf f_c)$, a disc of radius $B$ about $\mathbf f_c=(f_c,0)$. Two discs have no common area if the distance between their centres is at least the sum of their radii:
\begin{equation}
f_c\ \ge\ 2B+B=3B=\frac{3\,\mathrm{NA}}{\lambda}.
\end{equation}
The conjugate sideband is centred at $-\mathbf f_c$, a distance $6B$ or more from the sideband, so those two discs are separated as well.

\textbf{Student:} Perhaps the autocorrelation does not reach $2B$. Then you are wasting bandwidth.

\textbf{Lecturer:} Take a uniformly filled pupil, $\hat U=1$ on the disc. Then $A$ is the common area of two discs of radius $B$ whose centres are $s$ apart:
\begin{equation}
A(s)=4\int_{s/2}^{B}\sqrt{B^2-t^2}\,dt
=2B^2\arccos\frac{s}{2B}-\frac{s}{2}\sqrt{4B^2-s^2}.
\end{equation}
The integral is positive for every $s<2B$. Any carrier below $3B$ therefore puts part of this autocorrelation on top of the sideband.

\textbf{Student:} And the pixel?

\textbf{Lecturer:} At $f_c=3B$ the sideband ends at $f_c+B=4B$. All terms of the hologram lie in the strip $|f_x|\le 4B$. Point sampling at pitch $p$ along $x$ repeats the spectrum at shifts of $1/p$. The strip is $8B$ wide, so its copies have no common area if
\begin{equation}
\frac1p\ \ge\ 8B,\qquad\mbox{that is}\qquad p\ \le\ \frac{1}{8B}=\frac{\lambda}{8\,\mathrm{NA}}.
\end{equation}
On the axis $f_y=0$ the three discs cover $[-4B,-2B]$, $[-2B,2B]$ and $[2B,4B]$. They leave no gap, so a larger pitch makes neighbouring copies overlap.

\subsection*{Second derivation: growth in the complex plane}

\textbf{Student:} That rests entirely on drawing discs. Can you get the same limits without the autocorrelation?

\textbf{Lecturer:} Yes. Stay in real space on one line of constant $y$, and let $x$ become a complex number $z=x+i\eta$. The pupil limits the field on this line to
\begin{equation}
U(z)=\int_{-B}^{B}a(u)\,e^{i2\pi uz}\,du ,
\label{line}
\end{equation}
with $a$ square-integrable. This is an entire function of $z$. Let $U^\sharp(z)$ be the complex conjugate of $U(z^*)$, which is entire too. The product $G=UU^\sharp$ equals $|U|^2$ on the real axis.

Plancherel's theorem on the shifted line gives
\begin{equation}
\int_{-\infty}^{\infty}|U(x+i\eta)|^2dx=\int_{-B}^{B}|a(u)|^2e^{-4\pi u\eta}\,du\ \le\ E\,e^{4\pi B|\eta|},
\end{equation}
where $E=\int|a|^2du$. The same bound holds for $U^\sharp$, and the Cauchy--Schwarz inequality carries it over to $\int|G(x+i\eta)|\,dx$.

\textbf{Student:} So $G$ grows. How does growth tell you about fringes?

\textbf{Lecturer:} Ask how much of $|U|^2$ a demodulator tuned to frequency $f>0$ picks up:
\begin{equation}
g(f)=\int_{-\infty}^{\infty}G(x)\,e^{-i2\pi fx}\,dx .
\end{equation}
Move the path down to $z=x-i\eta$ with $\eta>0$. Cauchy's theorem permits it: there are no poles, and the vertical ends vanish because, by the Riemann--Lebesgue lemma, $U$ and $U^\sharp$ tend to zero as $|x|\to\infty$, uniformly for bounded $\eta$. On the new path the exponential has modulus $e^{-2\pi f\eta}$, hence
\begin{equation}
|g(f)|\ \le\ E\,e^{-2\pi(f-2B)\eta}.
\end{equation}
The left side does not depend on $\eta$. Letting $\eta\to\infty$ gives $g(f)=0$ for every $f>2B$.

By (\ref{line}), the term $U e^{i2\pi f_cx}$ contains the frequencies from $f_c-B$ to $f_c+B$. The demodulator receives nothing from $|U|^2$ throughout the interior of this band if $f_c-B\ge2B$. That is (\ref{carrier}) again.

\textbf{Student:} You have shown that $3B$ suffices. Show me an object that breaks a smaller carrier.

\textbf{Lecturer:} Take two plane waves from opposite edges of the pupil, $U=e^{i2\pi Bx}+e^{-i2\pi Bx}$. Then
\begin{equation}
|U|^2=2+2\cos(4\pi Bx),
\end{equation}
with a fringe at frequency $2B$. For $B\le f_c<3B$ this frequency lies in the sideband's band. For $0\le f_c<B$ the constant part of $|U|^2$ lies there.

\textbf{Student:} Now the pixel, without copies of spectra.

\textbf{Lecturer:} Set $f_c=3B$ and subtract the known constant: $J=I-R^2$. Continued to complex $z$,
\begin{equation}
J(z)=U U^\sharp+R\,U e^{i6\pi Bz}+R\,U^\sharp e^{-i6\pi Bz}.
\end{equation}
From (\ref{line}), $e^{-2\pi B|\eta|}U(z)\to0$ as $|z|\to\infty$: dominated convergence covers large $|\eta|$, and the Riemann--Lebesgue lemma covers large $|x|$ at bounded $\eta$. The same holds for $U^\sharp$. The carrier factors have modulus at most $e^{6\pi B|\eta|}$, so
\begin{equation}
e^{-8\pi B|\eta|}J(z)\to0 .
\label{growth}
\end{equation}
Now integrate
\begin{equation}
\frac{J(z)}{(z-x)\,\sin(\pi z/p)}
\end{equation}
around squares with corners $(\pm1\pm i)(N+\frac12)p$, where $x$ is real and lies between pixels. On these squares $|\sin(\pi z/p)|\ge c\,e^{\pi|\eta|/p}$ with a fixed $c>0$. If $\pi/p\ge8\pi B$, then (\ref{growth}) makes the integral vanish as $N\to\infty$. The residues at $z=x$ and $z=np$ must then add up to zero:
\begin{equation}
\frac{J(x)}{\sin(\pi x/p)}+\sum_{n}\frac{(-1)^n\,p\,J(np)}{\pi(np-x)}=0 .
\end{equation}
With $(-1)^n\sin(\pi x/p)=\sin[\pi(x-np)/p]$ this becomes
\begin{equation}
J(x)=\sum_{n=-\infty}^{\infty}J(np)\,\frac{\sin[\pi(x-np)/p]}{\pi(x-np)/p},
\end{equation}
the sum being taken symmetrically in $n$. The pixels determine the hologram if $p\le1/(8B)$, which is (\ref{pixel}).

\textbf{Student:} But I do not want the whole hologram. I want $U$. Could I use larger pixels and let the useless terms alias?

\textbf{Lecturer:} Suppose $p>1/(8B)$. The interval $4Bp\le m<8Bp$ then contains a positive integer $m$: if $4Bp\le1$, take $m=1$; otherwise the interval is longer than 1. Put $q=m/(2p)$, so that $2B\le q<4B$, and compare the two objects
\begin{equation}
U_\pm=\pm i\varepsilon\,e^{i2\pi(q-3B)x},\qquad \varepsilon>0 .
\end{equation}
Both pass the pupil, because $|q-3B|\le B$. Their holograms are
\begin{equation}
I_\pm=R^2+\varepsilon^2\mp2\varepsilon R\sin(2\pi qx).
\end{equation}
At the pixels $x=np$ the sine is $\sin(\pi mn)=0$. Two opposite fields give identical readings, so no processing of those readings can tell them apart.

\subsection*{Numbers}

\textbf{Student:} Put in $\mathrm{NA}=0.5$ and $\lambda=532$\,nm.

\textbf{Lecturer:} The pupil radius is $B=0.940\,\mu\mathrm{m}^{-1}$. The smallest carrier is $2.82\,\mu\mathrm{m}^{-1}$, a fringe period of $355$\,nm in object space. The largest pixel is $133$\,nm.

\textbf{Student:} That carrier exceeds $1/\lambda$. No propagating wave in air has such a frequency.

\textbf{Lecturer:} Not in object space, but the reference meets the object wave at the camera. There the carrier is $f_c/M$. For a reference in air, of refractive index taken as 1, at angle $\theta$ to the camera normal,
\begin{equation}
\frac{\sin\theta}{\lambda}=\frac{f_c}{M},\qquad \sin\theta=\frac{3\,\mathrm{NA}}{M}.
\end{equation}
For an assumed magnification $M=100$ this gives $\theta=0.859^\circ$ and a camera pixel pitch of at most $Mp=13.3\,\mu\mathrm{m}$.

\textbf{Student:} Two pixels per fringe would allow a larger pitch than yours.

\textbf{Lecturer:} They would sample the carrier, but the sideband extends beyond it by $B$. The limit is $(1/f_c)/p=8B/(3B)=8/3$ pixels per fringe.

\subsection*{What each route assumes}

\textbf{Student:} So what have I accepted in each case?

\textbf{Lecturer:} Both routes assume a coherent scalar image, a circular pupil centred on the axis, a plane reference of constant amplitude, an intensity recorded linearly, and point samples on an unlimited grid with one axis along the carrier.

The first route adds a square-integrable spectrum in the frequency plane and the convolution theorem. Its proof that smaller carriers and larger pixels cause overlap uses a uniformly filled pupil.

The second route adds a square-integrable field on each line along the carrier, and it uses analytic continuation, Cauchy's theorem and the Riemann--Lebesgue lemma. Its counterexamples use ideal plane waves, so they prove necessity for a class of objects that includes such waves.

\textbf{Student:} And the common core?

\textbf{Lecturer:} The band limit $B$. In the first route it sets the radii of discs, and in the second a rate of growth. Both lead to a carrier of at least $3B$ and, at that limit, a pixel of at most $1/(8B)$.